**Operation counts and lead convergence for recursive Green's functions**

For a device of $N$ slices with $M$ orbitals each, the program obtains the corner block $G_{1N}$ and all diagonal blocks of the Green's function in $(9N-8)M^3$ multiplications, and builds a lead of $2^n$ layers in $n$ decimation steps. It asserts that the decimated surface Green's function equals that of an explicit lead of $2^n$ layers, and differs from those of $2^n\pm1$ layers, for a random nonorthogonal lead and $n$ up to 3. It also asserts that the recursive blocks agree with dense inverses, and that the cost formulas match multiplications counted as they are executed. For a clean strip lead, the error and the remaining coupling are compared at each step with closed formulas in the mode factor $\lambda$. In the worked strip ($M=8$, $N=40$, five open modes) the transmission is 2.908, in agreement with a wave-matching calculation up to a bias linear in the lead broadening $\eta$. At $\eta=10^{-6}$ hartree the lead needs 21 steps, or about two million layers, to bring the error of the surface Green's function below $10^{-6}$ of $|g_\infty|\approx1/|t|$. The output shows the cost rising by a factor of 2.02 when the length doubles and by 8 when the width doubles.

## Numerical check

```python
"""Recursive Green's function (RGF) and Sancho-Rubio decimation.

Results under test, for N slices of M orbitals with nearest-slice coupling:
  * RGF gives the corner block G_1N and all diagonal blocks of the inverse of
    A = z S - H - Sigma in (9N-8) M^3 multiplications; G_1N alone in (5N-4) M^3.
  * n decimation steps give exactly the surface Green's function of a lead of
    2^n layers, in (7n+1) M^3 multiplications.
Symbols: D = diagonal blocks of A; U, L = minus the upper and lower
off-diagonal blocks of A; z = E + i eta; Sigma = lead self-energy.
Hartree atomic units throughout, except the conductance in microsiemens.
"""
import numpy as np
from scipy import constants

inv = np.linalg.inv


def rgf(D, U, L, inverse=inv, want_diagonal=True):
    """Corner block G_1N and, if wanted, all diagonal blocks."""
    left = [inverse(D[0])]
    corner = left[0]
    for i in range(1, len(D)):
        g = inverse(D[i] - L[i - 1] @ left[-1] @ U[i - 1])
        corner = corner @ U[i - 1] @ g
        left.append(g)
    if not want_diagonal:
        return corner, None
    diagonal = [left[-1]]
    for i in range(len(D) - 2, -1, -1):
        diagonal.append(left[i] + left[i] @ U[i] @ diagonal[-1] @ L[i] @ left[i])
    return corner, diagonal[::-1]


def decimate(d, outward, inward, steps, inverse=inv):
    """Inverse surface Green's function and remaining coupling."""
    surface, bulk, a, b = d, d, outward, inward
    for _ in range(steps):
        g = inverse(bulk)
        ga, gb = g @ a, g @ b
        agb, bga = a @ gb, b @ ga
        surface = surface - agb
        bulk = bulk - agb - bga
        a, b = a @ ga, b @ gb
    return surface, a


def add_layers(d, outward, inward, layers, inverse=inv):
    """Surface Green's function built by adding one layer at a time."""
    g = inverse(d)
    for _ in range(layers - 1):
        g = inverse(d - outward @ g @ inward)
    return g


def dense(D, U, L):
    m, n = D[0].shape[0], len(D)
    A = np.zeros((n * m, n * m), complex)
    for i in range(n):
        A[i*m:(i+1)*m, i*m:(i+1)*m] = D[i]
        if i + 1 < n:
            A[i*m:(i+1)*m, (i+1)*m:(i+2)*m] = -U[i]
            A[(i+1)*m:(i+2)*m, i*m:(i+1)*m] = -L[i]
    return A


# ---- scalars that count the multiplications and divisions really executed
class Counted:
    __slots__ = ("v",)
    operations = 0

    def __init__(self, v):
        self.v = v

    def __mul__(self, o):
        Counted.operations += 1
        return Counted(self.v * o.v)

    def __truediv__(self, o):
        Counted.operations += 1
        return Counted(self.v / o.v)

    def __add__(self, o):
        return Counted(self.v + o.v)

    def __sub__(self, o):
        return Counted(self.v - o.v)

    def __neg__(self):
        return Counted(-self.v)


wrap = np.frompyfunc(Counted, 1, 1)
unwrap_item = np.frompyfunc(lambda c: c.v, 1, 1)


def unwrap(A):
    return unwrap_item(A).astype(complex)


def gauss_jordan(A):
    """In-place inversion without pivoting, on counted scalars."""
    A = A.copy()
    n = A.shape[0]
    for k in range(n):
        p = Counted(1.0) / A[k, k]
        others = [j for j in range(n) if j != k]
        for j in others:
            A[k, j] = A[k, j] * p
        for i in others:
            f = A[i, k]
            for j in others:
                A[i, j] = A[i, j] - f * A[k, j]
            A[i, k] = -(f * p)
        A[k, k] = p
    return A


def count(function, *args, **kwargs):
    Counted.operations = 0
    result = function(*args, inverse=gauss_jordan, **kwargs)
    return Counted.operations, result


# ---- random nonorthogonal lead and device
rng = np.random.default_rng(7)


def random_complex(m):
    return rng.normal(size=(m, m)) + 1j * rng.normal(size=(m, m))


def hermitian(m):
    x = random_complex(m)
    return (x + x.conj().T) / 2


def random_lead(m, z):
    h, h01 = hermitian(m), random_complex(m)
    s, s01 = np.eye(m) + 0.03 * hermitian(m), 0.03 * random_complex(m)
    return z * s - h, h01 - z * s01, h01.conj().T - z * s01.conj().T


m_test = 3
d, up, down = random_lead(m_test, 0.3 + 0.02j)


def finite_surface(layers):
    A = dense([d] * layers, [up] * (layers - 1), [down] * (layers - 1))
    return inv(A)[:m_test, :m_test]


worst_match, least_mismatch = 0.0, np.inf
for n in range(4):
    g = inv(decimate(d, up, down, n)[0])
    worst_match = max(worst_match, np.abs(g - finite_surface(2**n)).max())
    for wrong in (2**n - 1, 2**n + 1):
        if wrong > 0:
            gap = np.abs(g - finite_surface(wrong)).max()
            least_mismatch = min(least_mismatch, gap)
assert worst_match < 1e-10
assert least_mismatch > 1e-7

# finite leads of 8 layers on both sides, eliminated or kept explicitly
n_lead, n_dev = 3, 5
layers = 2**n_lead
dev = [d - hermitian(m_test) for _ in range(n_dev)]
total = 2 * layers + n_dev
full = inv(dense([d] * layers + dev + [d] * layers,
                 [up] * (total - 1), [down] * (total - 1)))
g_right = inv(decimate(d, up, down, n_lead)[0])
g_left = inv(decimate(d, down, up, n_lead)[0])
D = list(dev)
D[0] = D[0] - down @ g_left @ up
D[-1] = D[-1] - up @ g_right @ down
corner, diagonal = rgf(D, [up] * (n_dev - 1), [down] * (n_dev - 1))


def full_block(i, j):
    i, j = (layers + i) * m_test, (layers + j) * m_test
    return full[i:i + m_test, j:j + m_test]


embed_error = np.abs(corner - full_block(0, n_dev - 1)).max()
for i in range(n_dev):
    embed_error = max(embed_error, np.abs(diagonal[i] - full_block(i, i)).max())
assert embed_error < 1e-9

# ---- operation counts on executed arithmetic
for m, n in ((2, 5), (4, 5), (4, 10), (5, 3)):
    d0, u0, l0 = random_lead(m, 0.3 + 0.5j)
    Dn, Un, Ln = [d0] * n, [u0] * (n - 1), [l0] * (n - 1)
    Dc, Uc, Lc = ([wrap(x) for x in y] for y in (Dn, Un, Ln))
    ops, (c, diag_c) = count(rgf, Dc, Uc, Lc)
    assert ops == (9 * n - 8) * m**3
    exact = inv(dense(Dn, Un, Ln))
    assert np.allclose(unwrap(c), exact[:m, -m:], atol=1e-8)
    assert np.allclose(unwrap(diag_c[0]), exact[:m, :m], atol=1e-8)
    ops, _ = count(rgf, Dc, Uc, Lc, want_diagonal=False)
    assert ops == (5 * n - 4) * m**3
    Counted.operations = 0
    gauss_jordan(wrap(dense(Dn, Un, Ln)))
    assert Counted.operations == (n * m)**3
    for steps in (1, 3, 4):
        ops, (surf, _) = count(decimate, Dc[0], Uc[0], Lc[0], steps)
        ops += m**3 * 0
        Counted.operations = 0
        g_fast = gauss_jordan(surf)
        ops += Counted.operations
        assert ops == (7 * steps + 1) * m**3
        ops, g_slow = count(add_layers, Dc[0], Uc[0], Lc[0], 2**steps)
        assert ops == (3 * 2**steps - 2) * m**3
        assert np.allclose(unwrap(g_fast), unwrap(g_slow), atol=1e-8)

# ---- worked example: square-lattice strip
M, N = 8, 40
t, E, V0 = -0.1, -0.13, 0.05
eta = 1e-6
STEPS = 26


def slice_h(width):
    return t * (np.eye(width, k=1) + np.eye(width, k=-1))


def potential(width, length, strength):
    j = np.arange(1, length + 1)[:, None]
    site = np.arange(1, width + 1)[None, :]
    return strength * np.sin(j**2 * site)


def strip(width, length, strength, broadening):
    one, h = np.eye(width), slice_h(width)
    lead = (E + 1j * broadening) * one - h
    hop = t * one.astype(complex)
    sigma = hop @ inv(decimate(lead, hop, hop, STEPS)[0]) @ hop
    V = potential(width, length, strength)
    D = [(E * one - h - np.diag(v)).astype(complex) for v in V]
    D[0] = D[0] - sigma
    D[-1] = D[-1] - sigma
    return D, [hop] * (length - 1), sigma


def transmission(strength, broadening):
    D, U, sigma = strip(M, N, strength, broadening)
    G, diag = rgf(D, U, U)
    gamma = 1j * (sigma - sigma.conj().T)
    return np.trace(gamma @ G @ gamma @ G.conj().T).real, diag, D, U


def wave_matching(strength):
    """Transmission and reflection from scattering waves at real energy."""
    e, chi = np.linalg.eigh(slice_h(M))
    x = (E - e) / t
    is_open = np.abs(x) < 2
    lam = np.where(is_open, x / 2 + 1j * np.sqrt(np.maximum(1 - x**2 / 4, 0)),
                   x / 2 - np.sign(x) * np.sqrt(np.maximum(x**2 / 4 - 1, 0)))
    one, h = np.eye(M), slice_h(M)
    V = potential(M, N, strength)
    K = np.zeros((N + 2, M, N + 2, M), complex)
    rhs = np.zeros((N + 2, M, M), complex)
    outgoing = (E * one - h) @ chi - t * chi * lam
    K[0, :, 0, :] = outgoing
    K[0, :, 1, :] = -t * one
    rhs[0] = -((E * one - h) @ chi - t * chi / lam)
    for j in range(1, N + 1):
        K[j, :, j, :] = E * one - h - np.diag(V[j - 1])
        K[j, :, j - 1, :] = -t * (chi if j == 1 else one)
        K[j, :, j + 1, :] = -t * (chi if j == N else one)
    rhs[1] = t * chi
    K[N + 1, :, N, :] = -t * one
    K[N + 1, :, N + 1, :] = outgoing
    size = (N + 2) * M
    amp = np.linalg.solve(K.reshape(size, size), rhs.reshape(size, M))
    r, tau = amp[:M], amp[-M:]
    v = -2 * t * lam.imag
    sel = np.ix_(is_open, is_open)
    flux = v[is_open][:, None] / v[is_open][None, :]
    T = (flux * np.abs(tau[sel])**2).sum()
    R = (flux * np.abs(r[sel])**2).sum()
    return T, R, int(is_open.sum()), v[is_open]


T_wave, R_wave, n_open, velocity = wave_matching(V0)
assert abs(T_wave + R_wave - n_open) < 1e-8
T_clean = transmission(0.0, eta)[0]
assert abs(T_clean - n_open) < 1e-2
T_rgf, diag, D, U = transmission(V0, eta)
T_coarse = transmission(V0, 10 * eta)[0]
assert abs(T_rgf - T_wave) < 1e-2
# the remaining difference is the bias of finite eta, linear in eta
bias_ratio = (T_coarse - T_wave) / (T_rgf - T_wave)
assert 8 < bias_ratio < 12

G_dense = inv(dense(D, U, U))
dos = -sum(np.trace(g).imag for g in diag) / np.pi
assert abs(dos + np.trace(G_dense).imag / np.pi) < 1e-7 * abs(dos)
conductance = 2 * constants.e**2 / constants.h * T_rgf * 1e6

print(f"strip width M = {M} sites, device length N = {N} slices")
print(f"hopping t = {t} hartree, energy E = {E} hartree")
print(f"potential amplitude V0 = {V0} hartree, lead eta = {eta:.0e} hartree")
print(f"decimation steps used for transmission = {STEPS}")
print(f"open modes = {n_open}")
print(f"largest mode velocity = {velocity.max():.5f} hartree x layer")
print(f"clean-strip transmission (RGF) = {T_clean:.6f}")
print(f"transmission, RGF, eta = {eta:.0e} hartree: {T_rgf:.7f}")
print(f"transmission, RGF, eta = {10*eta:.0e} hartree: {T_coarse:.7f}")
print(f"transmission, wave matching, eta = 0: {T_wave:.7f}")
print(f"reflection, wave matching = {R_wave:.7f}")
print(f"ratio of the two eta biases = {bias_ratio:.3f}")
print(f"conductance, both spins = {conductance:.3f} microsiemens")
print(f"device density of states = {dos:.3f} per hartree per spin")

# ---- convergence of decimation against the analytic infinite lead
e, chi = np.linalg.eigh(slice_h(M))
x = (E + 1j * eta - e) / t
root = np.sqrt(x**2 / 4 - 1)
lam = np.where(np.abs(x / 2 + root) < 1, x / 2 + root, x / 2 - root)
g_infinite = (chi * (lam / t)) @ chi.T
lead = (E + 1j * eta) * np.eye(M) - slice_h(M)
hop = t * np.eye(M, dtype=complex)
target = 1e-6
n_rule = int(np.ceil(np.log2(velocity.max() * np.log(1 / target) / (2 * eta))))
n_found = None
print("n, layers, error of g (1/hartree), coupling left (hartree)")
for n in range(0, 23):
    layers = 2**n
    surf, a = decimate(lead, hop, hop, n)
    error = np.linalg.norm(inv(surf) - g_infinite, 2)
    coupling = np.linalg.norm(a, 2)
    error_law = np.abs(lam**(2 * layers + 1) * (1 - lam**2)
                       / (t * (1 - lam**(2 * layers + 2)))).max()
    coupling_law = np.abs(t * lam**(layers - 1) * (1 - lam**2)
                          / (1 - lam**(2 * layers))).max()
    # absolute part: rounding accumulated over the doublings
    assert abs(error - error_law) < 1e-3 * error_law + 1e-6
    assert abs(coupling - coupling_law) < 1e-3 * coupling_law + 1e-8
    if n_found is None and error * abs(t) < 2 * target:
        n_found = n
    if n in (0, 4, 8, 12, 16, 18, 19, 20, 21):
        print(f"{n:3d} {layers:8d} {error:.3e} {coupling:.3e}")
assert n_found == n_rule
print(f"steps for relative error {target:.0e}: rule {n_rule}, found {n_found}")
fast, slow = 7 * n_found + 1, 3 * 2**n_found - 2
print(f"cost of these layers: decimation {fast} M^3, one by one {slow} M^3")

# ---- executed multiplications for the strip, and on doubling its size
print("executed multiplications (corner and all diagonal blocks)")
counts = {}
for width, length in ((M, N), (M, 2 * N), (2 * M, N)):
    Ds, Us, _ = strip(width, length, V0, eta)
    Dc, Uc = [wrap(x) for x in Ds], [wrap(x) for x in Us]
    counts[width, length], _ = count(rgf, Dc, Uc, Uc)
    print(f"M = {width:2d}, N = {length:2d}: {counts[width, length]}")
    if (width, length) == (M, N):
        corner_only, _ = count(rgf, Dc, Uc, Uc, want_diagonal=False)
length_ratio = counts[M, 2 * N] / counts[M, N]
width_ratio = counts[2 * M, N] / counts[M, N]
assert abs(length_ratio - 2) < 0.05
assert width_ratio == 8
print(f"cost ratio on doubling N = {length_ratio:.4f}")
print(f"cost ratio on doubling M = {width_ratio:.4f}")
print(f"M = {M}, N = {N}, corner block only: {corner_only}")
print(f"M = {M}, N = {N}, dense inversion (NM)^3: {(N * M)**3}")
print(f"dense / RGF with diagonal blocks = {(N * M)**3 / counts[M, N]:.1f}")
print(f"dense / RGF corner only = {(N * M)**3 / corner_only:.1f}")
print("all tests passed")
```

It prints:

```
strip width M = 8 sites, device length N = 40 slices
hopping t = -0.1 hartree, energy E = -0.13 hartree
potential amplitude V0 = 0.05 hartree, lead eta = 1e-06 hartree
decimation steps used for transmission = 26
open modes = 5
largest mode velocity = 0.19865 hartree x layer
clean-strip transmission (RGF) = 5.000000
transmission, RGF, eta = 1e-06 hartree: 2.9084002
transmission, RGF, eta = 1e-05 hartree: 2.9083847
transmission, wave matching, eta = 0: 2.9084020
reflection, wave matching = 2.0915980
ratio of the two eta biases = 10.003
conductance, both spins = 225.346 microsiemens
device density of states = 432.941 per hartree per spin
n, layers, error of g (1/hartree), coupling left (hartree)
  0        1 4.309e+01 1.000e-01
  4       16 3.415e+01 2.565e-01
  8      256 2.174e+02 6.069e-01
 12     4096 2.964e+02 1.675e-01
 16    65536 1.503e+01 2.808e-01
 18   262144 1.324e+00 5.705e-02
 19   524288 1.008e-01 1.425e-02
 20  1048576 5.166e-04 1.013e-03
 21  2097152 1.344e-08 5.167e-06
steps for relative error 1e-06: rule 21, found 21
cost of these layers: decimation 148 M^3, one by one 6291454 M^3
executed multiplications (corner and all diagonal blocks)
M =  8, N = 40: 180224
M =  8, N = 80: 364544
M = 16, N = 40: 1441792
cost ratio on doubling N = 2.0227
cost ratio on doubling M = 8.0000
M = 8, N = 40, corner block only: 100352
M = 8, N = 40, dense inversion (NM)^3: 32768000
dense / RGF with diagonal blocks = 181.8
dense / RGF corner only = 326.5
all tests passed
```
